# Why PT Symmetry Exchanges the Shift and Injection Photocurrents of Antiferromagnets: a program that tests the result

```python
# Result under test. Insulator, charge q=-1, hbar=a=1, energies in eV, E(t)=E exp(-iwt)+c.c.
#   injection dj^c/dt = eta^{c;ab} E_a E_b*, eta = 2 pi q^3 Int[dk] Delta^c Q^{ab} delta(w_MN-w)
#   shift     j^c = sigma^{c;ab} E_a E_b*, sigma = i pi q^3 Int[dk] (C^{bca}-conj C^{acb}) delta
#   Q^{ab}=sum r^a_mn r^b_nm = g+(i/2)Omega, C^{bca}=sum r^b_nm r^a_{mn;c}, Delta^c=d_c w_MN,
#   n in occupied multiplet N, m in empty multiplet M. Real part of eta, sigma: linear light;
#   imaginary part: circular light. Parities: P: Q(-k)=Q, C(-k)=-C; T: Q(-k)=Q*, C(-k)=-C*;
#   PT: Q, C real. So T keeps Re sigma, Im eta, while PT keeps Re eta, Im sigma.
# Model: H = t tx cos(kx/2)cos(ky/2) + dl ty cos(kx/2)sin(ky/2)
#          + lam tz (sy sin kx - sx sin ky) + J tz sx + m tz ; gam = switch-on rate exp(gam t).
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp

q, pi, kron = -1.0, np.pi, np.kron
s0 = np.eye(2, dtype=complex); sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]]); sz = np.diag([1.0, -1.0]).astype(complex)
t0, dl0, lam0, J0, m0, om, m_gen = 1.0, 0.5, 0.3, 0.6, 0.6, 1.0, 0.15
tr = lambda X: np.swapaxes(X, -1, -2)
dag = lambda X: tr(X).conj()
mx = lambda X: np.max(np.abs(X))
ek = np.eye(2)

def afm(J=0.0, m=0.0, lam=lam0):
    M, R = [], []
    for a in (1, -1):
        for b in (1, -1):
            M.append(t0/4*kron(sx, s0) + dl0*b/4j*kron(sy, s0)); R.append((a/2, b/2))
        M.append(lam*a/2j*kron(sz, sy)); R.append((a, 0))
        M.append(-lam*a/2j*kron(sz, sx)); R.append((0, a))
    M.append(J*kron(sz, sx) + m*kron(sz, s0)); R.append((0, 0))
    return np.array(M), np.array(R, float)

def dH(mod, k, ax=()):
    M, R = mod
    ph = np.exp(1j*k @ R.T)
    for a in ax:
        ph = ph*(1j*R[:, a])
    return (ph @ M.reshape(len(M), -1)).reshape(len(k), M.shape[1], M.shape[1])

def geom(mod, k, lab):
    e, U = np.linalg.eigh(dH(mod, k)); Ud = dag(U); lab = np.array(lab)
    h = [Ud @ dH(mod, k, (a,)) @ U for a in range(2)]
    hh = {ab: Ud @ dH(mod, k, ab) @ U for ab in ((0, 0), (0, 1), (1, 1))}
    hh[(1, 0)] = hh[(0, 1)]
    w = e[:, :, None] - e[:, None, :]
    off = lab[:, None] != lab[None, :]
    iw = np.where(off, 1/np.where(off, w, 1.0), 0.0)
    r = [-1j*h[a]*iw for a in range(2)]
    v = [np.einsum('nii->ni', h[a]).real for a in range(2)]
    dw = [v[a][:, :, None] - v[a][:, None, :] for a in range(2)]
    rc = [[-1j*(hh[(a, c)] + 1j*(r[c] @ h[a] - h[a] @ r[c]))*iw + 1j*h[a]*dw[c]*iw**2
           for c in range(2)] for a in range(2)]
    return dict(mod=mod, k=k, e=e, U=U, h=h, hh=hh, w=w, r=r, dw=dw, rc=rc)

def pairQC(mod, k, lab, N, M):
    g = geom(mod, k, lab); mask = np.zeros(g['w'].shape[1:]); mask[np.ix_(M, N)] = 1
    r, rc, R2 = g['r'], g['rc'], range(2)
    Q = np.array([[(mask*r[a]*tr(r[b])).sum((1, 2)) for b in R2] for a in R2])
    C = np.array([[[(mask*tr(r[b])*rc[a][c]).sum((1, 2)) for a in R2] for c in R2] for b in R2])
    D = np.array([g['dw'][c][:, M[0], N[0]] for c in R2])
    return Q, C, D

def pairQC_fd(mod, k, N, M, h=1e-3):
    def P(kk, idx):
        U = np.linalg.eigh(dH(mod, kk))[1][:, :, idx]
        return U @ dag(U)
    Y = lambda kk, a: P(kk, M) @ (P(kk + h*ek[a], N) - P(kk - h*ek[a], N)) @ P(kk, N)/(2*h)
    T = lambda A, B: np.einsum('nij,nij->n', A.conj(), B)
    R2 = range(2); Y0 = [Y(k, a) for a in R2]
    dY = [[(Y(k + h*ek[c], a) - Y(k - h*ek[c], a))/(2*h) for c in R2] for a in R2]
    return (np.array([[T(Y0[b], Y0[a]) for b in R2] for a in R2]),
            np.array([[[T(Y0[b], dY[a][c]) for a in R2] for c in R2] for b in R2]))

rng = np.random.default_rng(7)
perm = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]], complex)
def rand6(sym):
    M, R = [], []
    for v in ((1, 0), (0, 1), (1, 1), (0, 0)):
        A = 0.08*(rng.normal(size=(6, 6)) + 1j*rng.normal(size=(6, 6)))
        M += [A, A.conj().T]; R += [np.array(v, float), -np.array(v, float)]
    if sym != 'none':
        U = {'T': kron(np.eye(3), 1j*sy), 'P': kron(perm, s0), 'PT': kron(perm, 1j*sy)}[sym]
        for A, v in list(zip(M, R)):
            M.append(U @ (A if sym == 'P' else A.conj()) @ U.conj().T)
            R.append(v if sym == 'T' else -v)
    M.append(3*kron(perm - np.diag([0, 0, 1]), s0)); R.append(np.zeros(2))
    return np.array(M), np.array(R)

ks = rng.uniform(-pi, pi, size=(6, 2))
PT, TT, GEN = afm(J=J0), afm(m=m0), afm(J=J0, m=m_gen)
dbl, sgl = [0, 0, 1, 1], [0, 1, 2, 3]
UT, UP = kron(s0, 1j*sy), kron(sx, s0)
symres = lambda mod: (mx(UP @ dH(mod, ks) @ UP - dH(mod, -ks)),
                      mx(UT @ dH(mod, ks).conj() @ dag(UT) - dH(mod, -ks)),
                      mx(UP @ UT @ dH(mod, ks).conj() @ dag(UP @ UT) - dH(mod, ks)))
a_, b_, c_ = symres(PT); assert a_ > 0.1 and b_ > 0.1 and c_ < 1e-12
a_, b_, c_ = symres(TT); assert a_ > 0.1 and b_ < 1e-12 and c_ > 0.1
assert max(symres(afm())) < 1e-12

# sums over states against finite differences of projectors
r6 = {s: rand6(s) for s in ('PT', 'T', 'P', 'none')}
lab6 = [0, 0, 1, 1, 2, 2]
for mod, lab, N, M in ((r6['PT'], lab6, [0, 1], [2, 3]), (GEN, sgl, [1], [2])):
    Q, C, _ = pairQC(mod, ks, lab, N, M); Qf, Cf = pairQC_fd(mod, ks, N, M)
    assert mx(Q - Qf) < 1e-4*mx(Q) and mx(C - Cf) < 1e-4*mx(C)
g6 = geom(r6['PT'], ks, lab6)
assert mx(g6['e'][:, 0::2] - g6['e'][:, 1::2]) < 1e-12
assert mx(g6['h'][0][:, 0, 1]) < 1e-10 and mx(g6['dw'][1][:, 2, 3]) < 1e-10

def wilson(mod, k, h=1e-3):
    U = [np.linalg.eigh(dH(mod, k + h/2*np.array(c)))[1][:, :, :2]
         for c in ((-1, -1), (1, -1), (1, 1), (-1, 1))]
    z = np.prod([np.linalg.det(dag(U[i]) @ U[(i + 1) % 4]) for i in range(4)], axis=0)
    return -np.angle(z)/h**2
Om = 2*pairQC(GEN, ks, sgl, [0, 1], [2, 3])[0][0, 1].imag
assert mx(Om) > 1e-3 and mx(Om - wilson(GEN, ks)) < 1e-4*mx(Om)
assert mx(wilson(PT, ks)) < 1e-6

# parities in random six-band models
par = {}
for s in r6:
    lab, N, M = (lab6, [0, 1], [2, 3]) if s == 'PT' else (list(range(6)), [0], [2])
    Q, C, D = pairQC(r6[s], ks, lab, N, M); Qm, Cm, Dm = pairQC(r6[s], -ks, lab, N, M)
    par[s] = dict(P=max(mx(Qm - Q)/mx(Q), mx(Cm + C)/mx(C), mx(Dm + D)/mx(D)),
                  T=max(mx(Qm - Q.conj())/mx(Q), mx(Cm + C.conj())/mx(C), mx(Dm + D)/mx(D)),
                  PT=max(mx(Q.imag)/mx(Q), mx(C.imag)/mx(C)))
    for rule, val in par[s].items():
        assert (val < 1e-8) if rule == s else (val > 1e-2)

# circular-shift kernel against derivatives of the metric
def metric_test(mod, lab, h=1e-4):
    C = pairQC(mod, ks, lab, [0, 1], [2, 3])[1].real
    gk = lambda kk: pairQC(mod, kk, lab, [0, 1], [2, 3])[0].real
    dg = np.array([(gk(ks + h*ek[a]) - gk(ks - h*ek[a]))/(2*h) for a in range(2)])
    C1, C2 = np.einsum('bcan->cabn', C), np.einsum('acbn->cabn', C)
    assert mx(C1 + C2 - dg) < 1e-5*mx(dg)
    rhs = np.einsum('abcn->cabn', dg) - np.einsum('bacn->cabn', dg)
    return mx(C1 - C2 - rhs)/mx(C1 - C2)
chr4, chr6 = metric_test(PT, dbl), metric_test(r6['PT'], lab6)
assert chr4 < 1e-5 and chr6 > 1e-3

f = np.array([1.0, 1.0, 0.0, 0.0]); fd = f[None, :] - f[:, None]
def grid(N):
    x = -pi + (np.arange(N) + 0.5)*2*pi/N
    return np.stack(np.meshgrid(x, x, indexing='ij'), -1).reshape(-1, 2)
def tensors(g, w0, li, ls, ntot):
    wi, ws = fd*li(g['w'] - w0), fd*ls(g['w'] - w0); r, rc = g['r'], g['rc']
    inj = np.zeros((2, 2, 2), complex); sh = inj.copy()
    for c, a, b in np.ndindex(2, 2, 2):
        inj[c, a, b] = 2*pi*q**3*np.sum(wi*g['dw'][c]*r[a]*tr(r[b]))/ntot
        sh[c, a, b] = 1j*pi*q**3*np.sum(ws*(tr(r[b])*rc[a][c] - tr(rc[b][c])*r[a]))/ntot
    return inj, sh
lor = lambda gam: (lambda x: gam/pi/(x*x + gam*gam))
lor2 = lambda gam: (lambda x: 2*gam**3/pi/(x*x + gam*gam)**2)
cur = lambda T, E: np.einsum('cab,a,b->c', T, E, E.conj()).real

def velocity_gauge(g, pols, gam):
    z = om + 1j*gam; Uo = g['U'][:, :, :2]; P = Uo @ dag(Uo); h, hh, w = g['h'], g['hh'], g['w']
    t3 = [np.einsum('nij,nji->n', dH(g['mod'], g['k'], (0,)*(3 - s) + (1,)*s), P).real.mean()
          for s in range(4)]
    n = len(w); out = []
    for E in pols:
        al = E/(1j*z); aa = np.outer(al, al.conj()).real
        V = -q*(al[0]*h[0] + al[1]*h[1]); rho1 = V*fd/(z - w)
        K = dag(V) @ rho1 - rho1 @ dag(V)
        V2 = q*q*sum(aa[a, b]*hh[(a, b)] for a, b in np.ndindex(2, 2))
        rho2 = (K - dag(K) + V2*fd)/(2j*gam - w)
        out.append([q*np.sum(tr(h[c])*rho2).real/n
                    - 2*q*q*sum(al[a].conj()*np.sum(tr(hh[(c, a)])*rho1) for a in range(2)).real/n
                    + q**3*sum(aa[a, b]*t3[c + a + b] for a, b in np.ndindex(2, 2))
                    for c in range(2)])
    return np.array(out)

def remainder(g, pols, gam):
    r, rc, w = g['r'], g['rc'], g['w']; u = 2*gam - 1j*w; G, dG = -2*gam/u, -2j*gam/u**2
    dW = [[rc[c][b]*G + r[c]*dG*g['dw'][b] - 1j*(r[b] @ (r[c]*G) - (r[c]*G) @ r[b])
           for b in range(2)] for c in range(2)]
    out = []
    for E in pols:
        rho1 = q*(E[0]*r[0] + E[1]*r[1])*fd/(w - om - 1j*gam)
        out.append([-2*q*q*sum(E[b].conj()*np.sum(tr(dW[c][b])*rho1) for b in range(2)).real/len(w)
                    for c in range(2)])
    return np.array(out)

# real-time propagation at one k, averaged over four field phases
gam, k1 = 0.16, np.array([[pi - 0.7, 1.9]]); E1 = 2e-3*np.array([1.0, 0.3 + 0.6j])
g1 = geom(GEN, k1, sgl); phs = np.exp(0.5j*pi*np.arange(4)); z1 = om + 1j*gam
kin = lambda t: k1 - q*2*(phs[:, None]*E1[None, :]/(1j*z1)*np.exp(-1j*z1*t)).real
psi0 = np.repeat(g1['U'][:, :, :2], 4, axis=0)
sol = solve_ivp(lambda t, y: (-1j*dH(GEN, kin(t)) @ y.reshape(4, 4, 2)).ravel(), (-20/gam, 0),
                psi0.ravel(), method='DOP853', rtol=1e-12, atol=1e-13)
psi = sol.y[:, -1].reshape(4, 4, 2)
jt = np.array([q*np.einsum('nii->n', dag(psi) @ dH(GEN, kin(0.0), (c,)) @ psi).real.mean()
               - q*np.einsum('ii->', g1['h'][c][0, :2, :2]).real for c in range(2)])
jv = velocity_gauge(g1, [E1], gam)[0]
err_rt = mx(jt - jv)/mx(jv); assert err_rt < 3e-3

# velocity-gauge current against injection + shift + remainder
pols = [np.array(p, complex) for p in ((1, 0), (0, 1), (2**-.5, 2**-.5), (2**-.5, 1j*2**-.5))]
kg = grid(180); vg = {}
for name, mod, lab, gams in (('GEN', GEN, sgl, (0.16,)), ('PT', PT, dbl, (0.16, 0.08))):
    g = geom(mod, kg, lab)
    assert g['e'][:, 1].max() < g['e'][:, 2].min()
    for gm in gams:
        inj, sh = tensors(g, om, lor2(gm), lor(gm), len(kg))
        full, rem = velocity_gauge(g, pols, gm), remainder(g, pols, gm)
        ji = np.array([cur(inj, E) for E in pols])/(2*gm); js = np.array([cur(sh, E) for E in pols])
        err = mx(full - ji - js - rem)/mx(full); assert err < 1e-4
        assert abs((full - ji - js - rem)[3, 0]) < 1e-3*abs(js[3, 0])
        vg[name, gm] = (full, ji, js, rem, err)
gapPT = (g['e'][:, 2] - g['e'][:, 1]).min()
rem_ratio = np.linalg.norm(vg['PT', 0.08][3])/np.linalg.norm(vg['PT', 0.16][3])
assert rem_ratio < 0.75

# sign flips and the case without spin-orbit coupling
kc = grid(40)
ten = lambda mod, lab, w0=om: tensors(geom(mod, kc, lab), w0, lor(0.15), lor(0.15), len(kc))
i0, h0 = ten(GEN, sgl); iJ, hJ = ten(afm(-J0, m_gen), sgl); iM, hM = ten(afm(J0, -m_gen), sgl)
assert min(mx(i0.real), mx(i0.imag), mx(h0.real), mx(h0.imag)) > 1e-4
assert max(mx(iJ + i0.conj()), mx(hJ - h0.conj())) < 1e-10
assert max(mx(iM - i0.conj()), mx(hM + h0.conj())) < 1e-10
iS, hS = ten(afm(J=J0, lam=0.0), dbl, 1.5); nosoc = max(mx(iS), mx(hS)); assert nosoc < 1e-10

# grid sums with a narrow second-moment-free Gaussian delta
wd, kf = 0.02, grid(400)
mp1 = lambda x: np.exp(-x*x/(2*wd*wd))/(wd*np.sqrt(2*pi))*(1.5 - x*x/(2*wd*wd))
tab = {}
for name, mod, lab in (('PT', PT, dbl), ('T', TT, sgl)):
    e = np.linalg.eigvalsh(dH(mod, kf))
    near = (np.abs(e[:, 2:, None] - e[:, None, :2] - om) < 7*wd).any((1, 2))
    inj, sh = tensors(geom(mod, kf[near], lab), om, mp1, mp1, len(kf))
    tab[name] = (inj, sh)
(iP, hP), (iT, hT) = tab['PT'], tab['T']
assert min(abs(iP[1, 0, 0].real), abs(hP[0, 0, 1].imag)) > 1e-4
assert min(abs(iT[0, 0, 1].imag), abs(hT[1, 0, 0].real)) > 1e-4
assert max(mx(iP.imag), mx(hP.real), mx(iT.real), mx(hT.imag)) < 1e-9

# closed d-vector forms and sharp-delta contour integral for the PT crystal
x, y = sp.symbols('x y', real=True)
d = sp.Matrix([t0*sp.cos(x/2)*sp.cos(y/2), dl0*sp.cos(x/2)*sp.sin(y/2),
               lam0*sp.sin(x), J0 - lam0*sp.sin(y)])
nd = sp.sqrt(d.dot(d)); dh = d/nd; dx, dy = dh.diff(x), dh.diff(y)
wfun = sp.lambdify((x, y), 2*nd, 'numpy')
forms = sp.lambdify((x, y), [2*nd.diff(x), 2*nd.diff(y), dx.dot(dx)/2, dx.dot(dy)/2, dy.dot(dy)/2,
                             dy.dot(dx.diff(x))/2, dx.dot(dx.diff(y))/2], 'numpy', cse=True)
Q, C, D = pairQC(PT, ks, dbl, [0, 1], [2, 3])
assert mx(np.array(forms(*ks.T)) - np.array([D[0], D[1], Q[0, 0], Q[0, 1], Q[1, 1],
                                             C[1, 0, 0], C[0, 0, 1]])) < 1e-10
th = (np.arange(400) + 0.5)*2*pi/400; cx, cy = np.cos(th), np.sin(th)
rr = np.linspace(0, 1.4, 60)[:, None]; wr = wfun(pi + rr*cx, pi/2 + rr*cy)
assert (np.diff(wr, axis=0) > 0).all() and (wr[-1] > om).all() and (wr[0] < om).all()
lo, hi = np.zeros(400), np.full(400, 1.4)
for _ in range(55):
    mid = (lo + hi)/2; up = wfun(pi + mid*cx, pi/2 + mid*cy) > om
    hi = np.where(up, mid, hi); lo = np.where(up, lo, mid)
Dx, Dy, gxx, gxy, gyy, Cyxx, Cxxy = forms(pi + lo*cx, pi/2 + lo*cy)
wt = (2*pi/400)*lo/(Dx*cx + Dy*cy)/(2*pi)**2
I_dg, I_C = np.sum(wt*Dy*gxx), np.sum(wt*(Cyxx - Cxxy))
sharp = np.array([2*pi*q**3*I_dg, 2*pi*q**3*np.sum(wt*Dy*gyy), 2*pi*q**3*np.sum(wt*Dx*gxy),
                  pi*q**3*I_C])
gsum = np.array([iP[1, 0, 0].real, iP[1, 1, 1].real, iP[0, 0, 1].real, hP[0, 0, 1].imag])
assert (np.abs(sharp - gsum) < 1e-3*np.abs(sharp) + 1e-4*mx(sharp)).all()

a_m, tau, inten = 4e-10, 50e-15, 1e7
us = sc.e**2*a_m/sc.hbar; ui = us*sc.e/sc.hbar; E2 = inten/(2*sc.epsilon_0*sc.c)
print(f"t={t0} eV, delta={dl0} eV, lambda={lam0} eV, a={a_m*1e10:.1f} A, photon={om} eV")
print(f"PT crystal J={J0} eV; T crystal m={m0} eV; generic J={J0} eV, m={m_gen} eV")
print(f"PT crystal smallest direct gap on 180^2 grid = {gapPT:.3f} eV")
for s in par:
    print(f"random 6-band, symmetry {s}: relative violation of rule "
          + ", ".join(f"{u}={v:.1e}" for u, v in par[s].items()))
print(f"circular kernel vs metric curl, rel. mismatch: 2 doublets {chr4:.1e}, 3 doublets {chr6:.3f}")
print(f"real time vs velocity gauge, rel. difference = {err_rt:.1e}")
print(f"shift unit e^2 a/(hbar V) = {us*1e15:.2f} nm uA/V^2")
print(f"injection unit e^3 a/hbar^2 = {ui:.2f} A m V^-2 s^-1")
print("switch-on currents per |E|^2 in shift units: full = injection + shift + remainder")
for (nm, gm), (fu, ji, js, re, er) in vg.items():
    for lb, p, c in (("j_y, x-linear", 0, 1), ("j_x, circular", 3, 0)):
        print(f" {nm} gam={gm} eV {lb}: {fu[p, c]:.5f} = {ji[p, c]:.5f} + {js[p, c]:.5f} + {re[p, c]:.5f}")
    print(f" {nm} gam={gm} eV largest rel. residual = {er:.1e}")
print(f"PT remainder ratio gam 0.08/0.16 = {rem_ratio:.3f}")
for lb, A, B in (("(J,m)", i0, h0), ("(-J,m)", iJ, hJ), ("(J,-m)", iM, hM)):
    print(f"generic {lb}, Lorentz 0.15 eV: LI {A[1, 0, 0].real:.5f} CI {A[0, 0, 1].imag:.5f}"
          f" LS {B[1, 0, 0].real:.5f} CS {B[0, 0, 1].imag:.5f} (reduced units)")
print(f"PT crystal lambda=0, photon 1.5 eV: largest component = {nosoc:.1e} (reduced units)")
print(f"grid 400^2, delta width {wd} eV; LI=Re eta^y;xx CI=Im eta^x;xy LS=Re sig^y;xx CS=Im sig^x;xy")
for nm, (A, B) in tab.items():
    print(f" {nm}: LI {A[1, 0, 0].real*ui:.4g}, CI {A[0, 0, 1].imag*ui:.4g} A m V^-2 s^-1")
    print(f" {nm}: LS {B[1, 0, 0].real*us*1e15:.4g}, CS {B[0, 0, 1].imag*us*1e15:.4g} nm uA/V^2")
print(f"PT contour around (pi,pi/2)/a: radius {lo.min():.3f} to {lo.max():.3f} 1/a")
print(f"joint density of doublet pairs = {wt.sum():.5f} eV^-1 a^-2")
print(f"Int Delta^y g^xx delta = {I_dg:.6f} a; Int (C^yxx - C^xxy) delta = {I_C:.6f} a/eV")
for lb, s_, g_ in zip(("eta^y;xx", "eta^y;yy", "eta^x;xy", "Im sigma^x;xy"), sharp, gsum):
    print(f"PT {lb}: contour {s_:.5f}, grid {g_:.5f} (reduced units)")
print(f"PT eta^y;xx = {sharp[0]*ui:.4f} A m V^-2 s^-1")
print(f"PT tau*eta^y;xx at tau={tau*1e15:.0f} fs = {sharp[0]*ui*tau*1e15:.2f} nm uA/V^2")
print(f"PT Im sigma^x;xy = {sharp[3]*us*1e15:.3f} nm uA/V^2")
print(f"intensity {inten:.0e} W/m^2: |E| = {np.sqrt(E2):.4g} V/m")
print(f"sheet current j_y, x-linear injection = {sharp[0]*ui*tau*E2*1e6:.2f} uA/m")
print(f"sheet current j_x, circular shift = {sharp[3]*us*E2*1e6:.3f} uA/m")
print("done: every assertion held")
```

It prints:

```
t=1.0 eV, delta=0.5 eV, lambda=0.3 eV, a=4.0 A, photon=1.0 eV
PT crystal J=0.6 eV; T crystal m=0.6 eV; generic J=0.6 eV, m=0.15 eV
PT crystal smallest direct gap on 180^2 grid = 0.600 eV
random 6-band, symmetry PT: relative violation of rule P=1.1e+00, T=1.1e+00, PT=9.0e-16
random 6-band, symmetry T: relative violation of rule P=1.9e+00, T=2.2e-15, PT=9.3e-01
random 6-band, symmetry P: relative violation of rule P=4.3e-15, T=7.0e-01, PT=3.5e-01
random 6-band, symmetry none: relative violation of rule P=1.9e+00, T=1.9e+00, PT=9.0e-01
circular kernel vs metric curl, rel. mismatch: 2 doublets 2.3e-08, 3 doublets 0.371
real time vs velocity gauge, rel. difference = 5.8e-06
shift unit e^2 a/(hbar V) = 97.37 nm uA/V^2
injection unit e^3 a/hbar^2 = 147.92 A m V^-2 s^-1
switch-on currents per |E|^2 in shift units: full = injection + shift + remainder
 GEN gam=0.16 eV j_y, x-linear: 0.12140 = 0.11567 + 0.01935 + -0.01362
 GEN gam=0.16 eV j_x, circular: 0.06284 = 0.06601 + -0.01155 + 0.00837
 GEN gam=0.16 eV largest rel. residual = 6.8e-16
 PT gam=0.16 eV j_y, x-linear: 0.15502 = 0.15610 + 0.00000 + -0.00108
 PT gam=0.16 eV j_x, circular: -0.00761 = 0.00000 + -0.01495 + 0.00734
 PT gam=0.16 eV largest rel. residual = 5.5e-16
 PT gam=0.08 eV j_y, x-linear: 0.32258 = 0.32379 + 0.00000 + -0.00121
 PT gam=0.08 eV j_x, circular: -0.01044 = 0.00000 + -0.01526 + 0.00482
 PT gam=0.08 eV largest rel. residual = 4.1e-11
PT remainder ratio gam 0.08/0.16 = 0.693
generic (J,m), Lorentz 0.15 eV: LI 0.03298 CI 0.01741 LS 0.01818 CS -0.01164 (reduced units)
generic (-J,m), Lorentz 0.15 eV: LI -0.03298 CI 0.01741 LS 0.01818 CS 0.01164 (reduced units)
generic (J,-m), Lorentz 0.15 eV: LI 0.03298 CI -0.01741 LS -0.01818 CS -0.01164 (reduced units)
PT crystal lambda=0, photon 1.5 eV: largest component = 9.6e-18 (reduced units)
grid 400^2, delta width 0.02 eV; LI=Re eta^y;xx CI=Im eta^x;xy LS=Re sig^y;xx CS=Im sig^x;xy
 PT: LI 7.76, CI -9.227e-16 A m V^-2 s^-1
 PT: LS -1.249e-15, CS -1.334 nm uA/V^2
 T: LI 3.815e-14, CI -7.438 A m V^-2 s^-1
 T: LS -15.71, CS 6.928e-15 nm uA/V^2
PT contour around (pi,pi/2)/a: radius 0.836 to 1.231 1/a
joint density of doublet pairs = 0.27899 eV^-1 a^-2
Int Delta^y g^xx delta = -0.008349 a; Int (C^yxx - C^xxy) delta = 0.004361 a/eV
PT eta^y;xx: contour 0.05246, grid 0.05246 (reduced units)
PT eta^y;yy: contour -0.00959, grid -0.00959 (reduced units)
PT eta^x;xy: contour 0.01097, grid 0.01097 (reduced units)
PT Im sigma^x;xy: contour -0.01370, grid -0.01370 (reduced units)
PT eta^y;xx = 7.7601 A m V^-2 s^-1
PT tau*eta^y;xx at tau=50 fs = 388.00 nm uA/V^2
PT Im sigma^x;xy = -1.334 nm uA/V^2
intensity 1e+07 W/m^2: |E| = 4.34e+04 V/m
sheet current j_y, x-linear injection = 730.87 uA/m
sheet current j_x, circular shift = -2.512 uA/m
done: every assertion held
```
